# Hyperbolic Plasma Profile in an IGBT Drift Layer at High Injection: a numerical check

```python
"""High-level ambipolar plasma in an IGBT drift layer, 0 < x < W.
Collector at x=0, emitter cell at x=W. Result under test:
 p(x) = [pC sinh((W-x)/L) + pE sinh(x/L)] / sinh(W/L), L^2 = D tau,
 D = 2 theta mu_n mu_p/(mu_n+mu_p), theta = kT/q in volts.
Edge balances: electron flux at collector = h pC^2,
               hole flux at emitter = s pE.
Fluxes are current densities divided by q. Lengths are in cm inside.
The independent side integrates the separate electron and hole
drift-diffusion equations as a boundary-value problem.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson

q = const.e
T = 300.0
theta = const.k * T / q
W = 140e-4            # cm
N_D = 2e14            # cm^-3
mu_n, mu_p = 900.0, 110.0   # cm^2/Vs, rough 4H-SiC values
tau = 5e-6            # s, high-level lifetime
J = 30.0              # A/cm^2
F = J / q             # total particle flux, cm^-2 s^-1
h = 3e-14             # cm^4/s, collector recombination coefficient
s_cell = 500.0        # cm/s, effective hole extraction velocity
s_strong = 5000.0     # cm/s, comparison case
eps = 10.0 * const.epsilon_0 * 1e-2   # F/cm, rough permittivity


def gd(u):
    return 2 * np.arctan(np.tanh(u / 2))


def closed_form(mn, mp, th, life, s):
    """Edge densities, minimum, stored carriers and voltage in closed form."""
    b = mn / mp
    D = 2 * th * mn * mp / (mn + mp)
    L = np.sqrt(D * life)
    w = W / L
    k = D / L
    g = s + k / np.tanh(w)
    linear = k / np.tanh(w) - (k / np.sinh(w))**2 / g
    source = F * (b + k / (g * np.sinh(w))) / (1 + b)
    pC = 2 * source / (linear + np.sqrt(linear**2 + 4 * h * source))
    pE = (F / (1 + b) + k * pC / np.sinh(w)) / g
    r = pE / pC
    assert np.exp(-w) < r < np.exp(w)
    xm = L * np.arctanh((np.cosh(w) - r) / np.sinh(w))
    pm = np.sqrt(2*pC*pE*np.cosh(w) - pC**2 - pE**2) / np.sinh(w)
    ohmic = F * L / ((mn + mp) * pm) * (gd((W - xm) / L) + gd(xm / L))
    dember = th * (b - 1) / (b + 1) * np.log(pC / pE)
    stored = L * (pC + pE) * np.tanh(w / 2)
    return dict(b=b, D=D, L=L, w=w, k=k, g=g, linear=linear,
                source=source, pC=pC, pE=pE, xm=xm, pm=pm,
                ohmic=ohmic, dember=dember, V=ohmic + dember, P=stored)


def solve_layer(N=0.0, B=0.0, C=0.0, s=s_cell):
    """Integrate both carrier currents with neutrality n = p + N."""
    scale = 1e16

    def rates(x, y):
        p, fp = y[0] * scale, y[1] * F
        fn = F - fp
        p_field = p / (2*p + N) * (fp / mu_p + fn / mu_n)
        dp = (p_field - fp / mu_p) / theta
        dfp = -(p / tau + B * p * (p + N) + C * p**3)
        return np.vstack((dp * W / scale, dfp * W / F))

    def edges(ya, yb):
        p0, p1 = ya[0] * scale, yb[0] * scale
        return np.array([1 - ya[1] - h * p0 * (p0 + N) / F,
                         yb[1] - s * p1 / F])

    mesh = np.linspace(0, 1, 101)
    guess = np.vstack((8 - 6 * mesh, 0.5 - 0.4 * mesh))
    res = solve_bvp(rates, edges, mesh, guess, tol=1e-8, max_nodes=20000)
    assert res.success, res.message
    u = np.linspace(0, 1, 4001)
    y = res.sol(u)
    p, fp = y[0] * scale, y[1] * F
    assert p.min() > 0
    field = (fp / mu_p + (F - fp) / mu_n) / (2*p + N)
    return u * W, p, fp, field, simpson(field, x=u * W)


# Friction between the carriers must drop out of the current split.
Js, ps, dps, ths, mns, mps, mehs = sp.symbols(
    'J p dp theta mun mup mueh', positive=True)
jp, jn, fld = sp.symbols('jp jn E')
ans = sp.solve([jp/mps - ps*fld + ths*dps + Js/mehs,
                jn/mns - ps*fld - ths*dps + Js/mehs,
                jp + jn - Js], [jp, jn, fld], dict=True)[0]
split = Js*mps/(mns+mps) - 2*ths*mns*mps/(mns+mps)*dps
assert sp.simplify(ans[jp] - split) == 0
free_field = (Js - ths*(mns-mps)*dps) / ((mns+mps)*ps)
assert sp.simplify(ans[fld] - free_field - Js/(ps*mehs)) == 0

# Main comparison at vanishing doping.
a = closed_form(mu_n, mu_p, theta, tau, s_cell)
x, p, fp, field, V = solve_layer()
L, w, b = a['L'], a['w'], a['b']
profile = (a['pC']*np.sinh((W-x)/L) + a['pE']*np.sinh(x/L)) / np.sinh(w)
profile_error = np.max(np.abs(profile / p - 1))
assert profile_error < 1e-6
gamma_C, gamma_E = fp[0] / F, 1 - fp[-1] / F
cosh_form = F*L/a['D'] * ((gamma_C - 1/(1+b)) * np.cosh((W-x)/L)
                          + (gamma_E - b/(1+b)) * np.cosh(x/L)) / np.sinh(w)
assert np.max(np.abs(cosh_form / p - 1)) < 1e-5
assert abs(x[np.argmin(p)] - a['xm']) < x[1] - x[0]
assert abs(p.min() / a['pm'] - 1) < 1e-6
assert abs(simpson(p, x=x) / a['P'] - 1) < 1e-6
assert abs(a['P'] / tau / (fp[0] - fp[-1]) - 1) < 1e-5
assert abs(V / a['V'] - 1) < 1e-6
fermi_drop = simpson((F - fp) / (mu_n * p), x=x)
assert abs(fermi_drop - a['V'] - theta*np.log(a['pE']/a['pC'])) < 1e-6

# The emitter-side rise must vanish when the hole share exceeds 1/(1+b).
c = closed_form(mu_n, mu_p, theta, tau, s_strong)
x2, p2, fp2, field2, V2 = solve_layer(s=s_strong)
assert fp[-1] / F < 1/(1+b) and p[-1] > p[-2]
assert fp2[-1] / F > 1/(1+b) and np.all(np.diff(p2) < 0)
assert 1/np.cosh(w) < a['pE']/a['pC'] < np.cosh(w)
assert c['pE']/c['pC'] < 1/np.cosh(w)
assert abs(p2[0]/c['pC'] - 1) < 1e-6 and abs(p2[-1]/c['pE'] - 1) < 1e-6
assert abs(V2 / c['V'] - 1) < 1e-6

# Finite doping: first-order error in N.
_, pN, _, _, VN = solve_layer(N=N_D)
_, pH, _, _, _ = solve_layer(N=N_D / 2)
doping_ratio = np.max(np.abs(pN - p)) / np.max(np.abs(pH - p))
assert 1.9 < doping_ratio < 2.1
doping_error = np.max(np.abs(pN / p - 1))

# Sizes of other neglected effects, with rough material coefficients.
space_charge = np.max(np.abs(eps*np.gradient(field, x, edge_order=2)/(q*p)))
assert space_charge < 1e-4
B_rough, C_rough = 1e-12, 5e-31       # cm^3/s and cm^6/s
_, pR, _, _, VR = solve_layer(B=B_rough, C=C_rough)
p_mueh = 2e20                         # 1/(V cm s), p times friction mobility
V_drag = F * W / p_mueh
Nc, Nv, Eg = 1.7e19, 2.5e19, 3.2      # cm^-3, cm^-3, eV
degeneracy = a['pC'] / (2**1.5 * min(Nc, Nv))
aniso = closed_form(mu_n / 1.2, mu_p, theta, tau, s_cell)
hot_T = 450.0
hot_mu, hot_tau = (hot_T/T)**-2.3, (hot_T/T)**1.7
hot = closed_form(mu_n*hot_mu, mu_p*hot_mu, theta*hot_T/T,
                  tau*hot_tau, s_cell)
pitch = 10e-4                         # cm, rough cell pitch
ripple = 1 / np.sqrt((2*np.pi/pitch)**2 + 1/L**2)
V_off, E_crit = 15e3, 1.7e6           # V, rough critical field in V/cm
E_peak = V_off/W + q*N_D*W/(2*eps)
V_reach = q*N_D*W**2/(2*eps)
assert V_off > V_reach and E_peak < E_crit
mass = 0.3 * const.m_e
wkb = (4*np.sqrt(2*mass)*(Eg*q)**1.5 / (3*const.hbar*q*E_peak*100))
ln_ni = 0.5*np.log(Nc*Nv) - Eg/(2*theta)
V_device = theta*(np.log(a['pC']) + np.log(a['pE']) - 2*ln_ni) + a['V']
V_bare = F * W / (mu_n * N_D)

print(f"W {W*1e4:.0f} um; doping {N_D:.1e} cm^-3; T {T:.0f} K")
print(f"mobility n, p: {mu_n:.0f}, {mu_p:.0f} cm2/Vs; b {b:.4f}")
print(f"lifetime {tau*1e6:.1f} us; J {J:.0f} A/cm2; J/q {F:.4e} cm^-2 s^-1")
print(f"h {h:.1e} cm4/s; s {s_cell:.0f} cm/s; kT {theta:.5f} eV")
print(f"D {a['D']:.4f} cm2/s; L {L*1e4:.3f} um; W/L {w:.4f}")
print(f"kappa {a['k']:.2f} cm/s; g {a['g']:.2f} cm/s")
print(f"quadratic: linear coefficient {a['linear']:.2f} cm/s")
print(f"quadratic: source {a['source']:.4e} cm^-2 s^-1")
print(f"collector density pC {a['pC']:.4e} cm^-3")
print(f"emitter density pE {a['pE']:.4e} cm^-3; pE/pC {a['pE']/a['pC']:.4f}")
print(f"1/cosh(W/L) {1/np.cosh(w):.4f}; exp(-W/L) {np.exp(-w):.4f}")
for i in (1000, 2000, 3000):
    print(f"p at {x[i]*1e4:.0f} um: {profile[i]:.4e} cm^-3")
print(f"minimum {a['pm']:.4e} cm^-3 at {a['xm']*1e4:.2f} um")
print(f"hole share at collector {gamma_C:.4f}; at emitter {1-gamma_E:.4f}")
print(f"electron share at emitter {gamma_E:.4f}")
print(f"threshold hole share 1/(1+b) {1/(1+b):.4f}")
print(f"stored carriers {a['P']:.4e} cm^-2; charge {q*a['P']*1e6:.2f} uC/cm2")
print(f"recombination current {q*a['P']/tau:.3f} A/cm2")
print(f"voltage: ohmic {a['ohmic']:.5f} V; Dember {a['dember']:.5f} V")
print(f"plasma voltage {a['V']:.5f} V; solver {V:.5f} V")
print(f"electron quasi-Fermi drop {fermi_drop:.5f} V")
print(f"unmodulated layer voltage {V_bare:.2f} V")
print(f"device voltage without channel, contacts {V_device:.3f} V")
print(f"dissipated power {J*V_device:.1f} W/cm2")
print(f"largest relative profile difference {profile_error:.1e}")
print(f"strong extraction: s {s_strong:.0f} cm/s; pC {c['pC']:.4e} cm^-3")
print(f"strong extraction: pE {c['pE']:.4e} cm^-3; V {c['V']:.5f} V")
print(f"strong extraction: emitter hole share {fp2[-1]/F:.4f}")
print(f"doping: largest profile change {100*doping_error:.2f} %")
print(f"doping: V {VN:.5f} V; error ratio N to N/2 {doping_ratio:.3f}")
print(f"space charge / plasma density, largest {space_charge:.1e}")
print(f"largest plasma field {field.max():.2f} V/cm")
print(f"rough B {B_rough:.1e} cm3/s; Auger C {C_rough:.1e} cm6/s")
print(f"with B, C: pC {pR[0]:.4e}, pE {pR[-1]:.4e} cm^-3")
print(f"with B, C: minimum {pR.min():.4e} cm^-3; V {VR:.5f} V")
print(f"friction: rough p*mu_eh {p_mueh:.1e} /(V cm s); adds {V_drag:.5f} V")
print(f"degeneracy correction to D/mu {100*degeneracy:.3f} %")
print(f"mu_n lower by factor 1.2: pC {aniso['pC']:.4e} cm^-3")
print(f"mu_n lower by factor 1.2: V {aniso['V']:.5f} V")
print(f"{hot_T:.0f} K factors: mobility {hot_mu:.3f}, lifetime {hot_tau:.3f}")
print(f"{hot_T:.0f} K: pC {hot['pC']:.4e}, pE {hot['pE']:.4e} cm^-3")
print(f"{hot_T:.0f} K: L {hot['L']*1e4:.2f} um; V {hot['V']:.5f} V")
print(f"cell pitch {pitch*1e4:.0f} um; ripple decay {ripple*1e4:.2f} um")
print(f"off-state {V_off/1e3:.0f} kV; reach-through {V_reach/1e3:.2f} kV")
print(f"peak field {E_peak/1e6:.3f}; rough critical {E_crit/1e6:.1f} MV/cm")
print(f"tunnelling: gap {Eg:.1f} eV, mass 0.3 m_e, WKB exponent {wkb:.0f}")
print("done: every assertion held")
```

Printed output:

```
W 140 um; doping 2.0e+14 cm^-3; T 300 K
mobility n, p: 900, 110 cm2/Vs; b 8.1818
lifetime 5.0 us; J 30 A/cm2; J/q 1.8725e+20 cm^-2 s^-1
h 3.0e-14 cm4/s; s 500 cm/s; kT 0.02585 eV
D 5.0680 cm2/s; L 50.339 um; W/L 2.7811
kappa 1006.78 cm/s; g 1514.54 cm/s
quadratic: linear coefficient 1004.18 cm/s
quadratic: source 1.6854e+20 cm^-2 s^-1
collector density pC 6.0063e+16 cm^-3
emitter density pE 1.8432e+16 cm^-3; pE/pC 0.3069
1/cosh(W/L) 0.1235; exp(-W/L) 0.0620
p at 35 um: 3.1345e+16 cm^-3
p at 70 um: 1.8400e+16 cm^-3
p at 105 um: 1.4714e+16 cm^-3
minimum 1.4714e+16 cm^-3 at 104.93 um
hole share at collector 0.4220; at emitter 0.0492
electron share at emitter 0.9508
threshold hole share 1/(1+b) 0.1089
stored carriers 3.4902e+14 cm^-2; charge 55.92 uC/cm2
recombination current 11.184 A/cm2
voltage: ohmic 0.12493 V; Dember 0.02389 V
plasma voltage 0.14882 V; solver 0.14882 V
electron quasi-Fermi drop 0.11828 V
unmodulated layer voltage 14.56 V
device voltage without channel, contacts 3.016 V
dissipated power 90.5 W/cm2
largest relative profile difference 6.0e-12
strong extraction: s 5000 cm/s; pC 5.9687e+16 cm^-3
strong extraction: pE 4.6336e+15 cm^-3; V 0.26998 V
strong extraction: emitter hole share 0.1237
doping: largest profile change 0.78 %
doping: V 0.14807 V; error ratio N to N/2 1.996
space charge / plasma density, largest 5.5e-07
largest plasma field 13.22 V/cm
rough B 1.0e-12 cm3/s; Auger C 5.0e-31 cm6/s
with B, C: pC 5.8750e+16, pE 1.7461e+16 cm^-3
with B, C: minimum 1.3432e+16 cm^-3; V 0.16023 V
friction: rough p*mu_eh 2.0e+20 /(V cm s); adds 0.01311 V
degeneracy correction to D/mu 0.125 %
mu_n lower by factor 1.2: pC 5.9474e+16 cm^-3
mu_n lower by factor 1.2: V 0.16182 V
450 K factors: mobility 0.394, lifetime 1.992
450 K: pC 6.6368e+16, pE 2.4678e+16 cm^-3
450 K: L 54.59 um; V 0.27717 V
cell pitch 10 um; ripple decay 1.59 um
off-state 15 kV; reach-through 3.55 kV
peak field 1.325; rough critical 1.7 MV/cm
tunnelling: gap 3.2 eV, mass 0.3 m_e, WKB exponent 162
done: every assertion held
```
